# Hard-wall or parabolic confinement from three nanosheet subband energies: a numerical check

```python
"""
Result under test: for the three lowest width subbands of a nanosheet,
R = (E3-E1)/(E2-E1) is 8/3 for hard walls and 2 for a parabola, and
  hard walls: W = pi*hbar*sqrt(3/(2 m (E2-E1)))   (wall distance)
  parabola:   l = hbar/sqrt(m (E2-E1))            (oscillator length).
Energies are in meV, lengths in nm, masses in free-electron masses.
Finite-difference spectra serve as the independent side of the tests.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HBAR2_M0 = const.hbar**2 / const.m_e / const.e * 1e21   # meV nm^2
KB = const.k / const.e * 1e3                            # meV/K


def spectrum(box, potential, mass, oxide=None, cells=2400):
    """Four lowest states in a box; oxide = (well width, oxide mass)."""
    x = np.linspace(-box / 2, box / 2, cells + 1)
    h = box / cells
    cell_mass = np.full(cells, float(mass))
    if oxide is not None:
        middle = (x[1:] + x[:-1]) / 2
        cell_mass[np.abs(middle) > oxide[0] / 2] = oxide[1]
    hop = HBAR2_M0 / (2 * cell_mass * h**2)
    v = potential(x[1:-1])
    energy, psi = eigh_tridiagonal(hop[:-1] + hop[1:] + v, -hop[1:-1],
                                   select='i', select_range=(0, 3))
    return energy, psi, x[1:-1], v


def flat(x):
    return np.zeros_like(x)


def ratio(e):
    return (e[2] - e[0]) / (e[1] - e[0])


def hard_length(gap, mass, units=3):
    return np.pi * np.sqrt(units * HBAR2_M0 / (2 * mass * gap))


def soft_length(gap, mass, quanta=1):
    return np.sqrt(quanta * HBAR2_M0 / (mass * gap))


# Ratios and inversions against spectra computed from the potential
for mass, width, offset in [(0.19, 17.0, 31.0), (0.5, 9.0, -12.0)]:
    e = spectrum(width, lambda x: flat(x) + offset, mass)[0]
    assert abs(ratio(e) - 8 / 3) < 1e-4
    assert abs((e[3] - e[0]) / (e[1] - e[0]) - 5) < 1e-3
    assert abs(hard_length(e[1] - e[0], mass) / width - 1) < 1e-4
    assert abs(hard_length(e[2] - e[0], mass, 8) / width - 1) < 1e-4
for mass, stiffness, offset in [(0.19, 0.4, 31.0), (0.5, 1.5, -12.0)]:
    e, psi, x, v = spectrum(
        70.0, lambda x: stiffness * x**2 / 2 + offset, mass)
    assert abs(ratio(e) - 2) < 1e-3
    assert abs((e[3] - e[0]) / (e[1] - e[0]) - 3) < 2e-3
    length = soft_length(e[1] - e[0], mass)
    spread = np.sqrt(2 * np.sum(x**2 * psi[:, 0]**2))
    assert abs(length / spread - 1) < 1e-3
    # the oscillator length is the ground-state turning point
    assert abs(stiffness * length**2 / 2 + offset - e[0]) < 0.01

# Worked example: chosen readings and rough silicon parameters
m_t, m_l = 0.19, 0.92
thickness, reading_error = 4.0, 0.2
sheets = {'A': np.array([30.0, 44.8, 69.4]),
          'B': np.array([30.0, 42.0, 54.1])}
print(f"hbar^2/m0 = {HBAR2_M0:.3f} meV nm^2")
print(f"masses: width {m_t}, heavy {m_l} m0; thickness {thickness} nm")
R, dR, gap21, gap31 = {}, {}, {}, {}
for name, e in sheets.items():
    gap21[name], gap31[name] = e[1] - e[0], e[2] - e[0]
    R[name] = ratio(e)
    dR[name] = 2 * R[name] * reading_error / gap21[name]
    corners = [abs(ratio(e + reading_error * np.array(s)) - R[name])
               for s in product((-1, 1), repeat=3)]
    assert abs(max(corners) / dR[name] - 1) < 0.05  # second-order terms
    print(f"{name}: levels {e[0]:.1f}, {e[1]:.1f}, {e[2]:.1f} meV, "
          f"each +/- {reading_error} meV")
    print(f"{name}: E2-E1 = {gap21[name]:.1f} meV, "
          f"E3-E1 = {gap31[name]:.1f} meV")
    print(f"{name}: R = {R[name]:.3f} +/- {dR[name]:.3f}")
    print(f"{name}: hard-wall W from E2-E1, E3-E1 = "
          f"{hard_length(gap21[name], m_t):.2f}, "
          f"{hard_length(gap31[name], m_t, 8):.2f} nm")
    print(f"{name}: parabolic l from E2-E1, E3-E1 = "
          f"{soft_length(gap21[name], m_t):.2f}, "
          f"{soft_length(gap31[name], m_t, 2):.2f} nm")
assert abs(R['A'] - 8 / 3) < dR['A'] < abs(R['A'] - 2)
assert abs(R['B'] - 2) < dR['B'] < abs(R['B'] - 8 / 3)
W = hard_length(gap21['A'], m_t)
l = soft_length(gap21['B'], m_t)
print(f"A: length error from first gap alone = "
      f"{W * reading_error / gap21['A']:.2f} nm")
print(f"B: length error from first gap alone = "
      f"{l * reading_error / gap21['B']:.2f} nm")
print(f"B: ground-state classical width 2l = {2 * l:.2f} nm")
print(f"W/l at equal E2-E1 = {np.pi * np.sqrt(1.5):.3f}")

# Finite oxide barrier: phase matching with a mass step at each wall
barrier, m_ox = 3100.0, 0.5


def finite_level(n, width, mass):
    def mismatch(k):
        energy = HBAR2_M0 * k**2 / (2 * mass)
        kappa = np.sqrt(2 * m_ox * (barrier - energy) / HBAR2_M0)
        return (k * width + 2 * np.arctan(k * m_ox / (mass * kappa))
                - n * np.pi)
    k = brentq(mismatch, 1e-9, n * np.pi / width)
    return HBAR2_M0 * k**2 / (2 * mass)


def oxide_wall(x):
    return barrier * (1 + np.sign(np.round(np.abs(x) - 10.0, 8))) / 2


direct = spectrum(24.0, oxide_wall, m_t, oxide=(20.0, m_ox))[0][:3]
matched = np.array([finite_level(n, 20.0, m_t) for n in (1, 2, 3)])
assert np.allclose(direct, matched, rtol=5e-4)
W_finite = brentq(lambda w: finite_level(2, w, m_t)
                  - finite_level(1, w, m_t) - gap21['A'], 10, 30)
R_finite = ratio([finite_level(n, W_finite, m_t) for n in (1, 2, 3)])
leak = 2 * m_ox / m_t * np.sqrt(HBAR2_M0 / (2 * m_ox * barrier))
assert abs(W - W_finite - leak) < 0.03     # leading order in leakage
assert abs(R_finite - 8 / 3) < 0.02
print(f"oxide barrier {barrier / 1e3:.1f} eV, oxide mass {m_ox} m0")
print(f"A: wall-to-wall width with finite barrier = {W_finite:.2f} nm")
print(f"A: leakage formula for the excess width = {leak:.2f} nm")
print(f"A: R with finite barrier = {R_finite:.4f}")

# Isotropic nonparabolic band, first order: change -alpha <(T + E_thick)^2>
alpha = 0.5e-3                             # 1/meV
E_thick = finite_level(1, thickness, m_l)


def nonparabolic(state):
    e, psi, x, v = state
    kinetic_psi = (e[None, :] - v[:, None] + E_thick) * psi
    return e - alpha * np.sum(kinetic_psi**2, axis=0)


box_state = spectrum(W, flat, m_t)


def parabola(x):
    return gap21['B'] * (x / l)**2 / 2


np_A = nonparabolic(box_state)
np_B = nonparabolic(spectrum(60.0, parabola, m_t))
total = box_state[0] + E_thick
full_root = (np.sqrt(1 + 4 * alpha * total) - 1) / (2 * alpha)
assert abs(ratio(np_A) - ratio(full_root)) < 0.01  # higher orders
W_np = hard_length(np_A[1] - np_A[0], m_t)
print(f"nonparabolicity = {alpha * 1e3:.1f} per eV, "
      f"thickness energy = {E_thick:.1f} meV")
print(f"A: R with nonparabolicity = {ratio(np_A):.3f}")
print(f"A: excess of inferred W, nonparabolicity = {W_np - W:.2f} nm")
print(f"B: R with nonparabolicity = {ratio(np_B):.3f}")

# Curved floor between hard walls: positive rise means higher at walls


def bowed(rise):
    return spectrum(W, lambda x: rise * (2 * x / W)**2, m_t)[0]


rises = [-5.0, 0.0, 5.0, 20.0, 100.0]
bowed_R = [ratio(bowed(rise)) for rise in rises]
assert np.all(np.diff(bowed_R) < 0)
assert bowed_R[0] > 8 / 3 and 2 < bowed_R[-1] < 2.1
for rise, value in zip(rises, bowed_R):
    print(f"A: floor rise to walls {rise:6.1f} meV: R = {value:.3f}")

density, eps_si = 1e10, 11.7               # cm^-2, relative permittivity
# Uniform charge, no gates: field leaves only through the side walls
bump = (const.e * density * 1e4 * (W * 1e-9)**2
        / (8 * thickness * 1e-9 * eps_si * const.epsilon_0)) * 1e3
charged = bowed(-bump)
W_charged = hard_length(charged[1] - charged[0], m_t)
print(f"A: density {density:.0e} cm^-2, permittivity {eps_si}, "
      f"central bump = {bump:.2f} meV")
print(f"A: R with uniform ungated charge = {ratio(charged):.3f}")
print(f"A: excess W, uniform ungated charge = {W_charged - W:.2f} nm")

# Physical edges around the parabola of sheet B
edge_width = 40.0
R_edge = ratio(spectrum(edge_width, parabola, m_t)[0])
assert abs(R_edge - 2) < 0.02
print(f"B: third-level classical width = {2 * np.sqrt(5) * l:.1f} nm")
print(f"B: R with hard edges {edge_width:.0f} nm apart = {R_edge:.4f}")

# The biases estimated here plus the reading error keep the verdict
bias_A = sum(abs(r - 8 / 3) for r in
             (R_finite, ratio(np_A), ratio(charged)))
bias_B = abs(ratio(np_B) - 2) + abs(R_edge - 2)
assert bias_A + dR['A'] < 1 / 3 and bias_B + dR['B'] < 1 / 3
print(f"summed |bias| in R: A {bias_A:.3f}, B {bias_B:.3f}; "
      f"half the model gap = {1 / 3:.3f}")

# Next thickness subband and side valleys must start above the third level
next_thick = finite_level(2, thickness, m_l) - E_thick
m_side = 2 / (1 / m_t + 1 / m_l)           # width mass, <110> edges
side_valley = (finite_level(1, thickness, m_t) - E_thick
               + np.pi**2 * HBAR2_M0 / (2 * W**2) * (1/m_side - 1/m_t))
assert min(next_thick, side_valley) > gap31['A']
print(f"A: next thickness subband above E1 = {next_thick:.1f} meV")
print(f"A: other valleys above E1 = {side_valley:.1f} meV")

# Thermal width of the Fermi edge, checked from its numerical slope
thermal_factor = 4 * np.arccosh(np.sqrt(2))
u = np.linspace(-10, 10, 20001)
slope = -np.gradient(1 / (np.exp(u) + 1), u)
inside = u[slope >= slope.max() / 2]
assert abs(inside[-1] - inside[0] - thermal_factor) < 0.005
for temperature in (4.2, 300.0):
    print(f"thermal width at {temperature:.1f} K = "
          f"{thermal_factor * KB * temperature:.2f} meV")
for name in sheets:
    print(f"{name}: thermal width equals E2-E1 at "
          f"{gap21[name] / (thermal_factor * KB):.0f} K")
assert thermal_factor * KB * 4.2 < min(gap21.values())
assert thermal_factor * KB * 300 > max(gap31.values())
print("success")
```

Output:

```
hbar^2/m0 = 76.200 meV nm^2
masses: width 0.19, heavy 0.92 m0; thickness 4.0 nm
A: levels 30.0, 44.8, 69.4 meV, each +/- 0.2 meV
A: E2-E1 = 14.8 meV, E3-E1 = 39.4 meV
A: R = 2.662 +/- 0.072
A: hard-wall W from E2-E1, E3-E1 = 20.03, 20.05 nm
A: parabolic l from E2-E1, E3-E1 = 5.21, 4.51 nm
B: levels 30.0, 42.0, 54.1 meV, each +/- 0.2 meV
B: E2-E1 = 12.0 meV, E3-E1 = 24.1 meV
B: R = 2.008 +/- 0.067
B: hard-wall W from E2-E1, E3-E1 = 22.24, 25.63 nm
B: parabolic l from E2-E1, E3-E1 = 5.78, 5.77 nm
A: length error from first gap alone = 0.27 nm
B: length error from first gap alone = 0.10 nm
B: ground-state classical width 2l = 11.56 nm
W/l at equal E2-E1 = 3.848
oxide barrier 3.1 eV, oxide mass 0.5 m0
A: wall-to-wall width with finite barrier = 19.21 nm
A: leakage formula for the excess width = 0.83 nm
A: R with finite barrier = 2.6673
nonparabolicity = 0.5 per eV, thickness energy = 23.5 meV
A: R with nonparabolicity = 2.633
A: excess of inferred W, nonparabolicity = 0.37 nm
B: R with nonparabolicity = 1.995
A: floor rise to walls   -5.0 meV: R = 2.748
A: floor rise to walls    0.0 meV: R = 2.667
A: floor rise to walls    5.0 meV: R = 2.595
A: floor rise to walls   20.0 meV: R = 2.428
A: floor rise to walls  100.0 meV: R = 2.088
A: density 1e+10 cm^-2, permittivity 11.7, central bump = 1.94 meV
A: R with uniform ungated charge = 2.697
A: excess W, uniform ungated charge = 0.20 nm
B: third-level classical width = 25.9 nm
B: R with hard edges 40 nm apart = 2.0039
summed |bias| in R: A 0.065, B 0.008; half the model gap = 0.333
A: next thickness subband above E1 = 70.4 meV
A: other valleys above E1 = 59.8 meV
thermal width at 4.2 K = 1.28 meV
thermal width at 300.0 K = 91.14 meV
A: thermal width equals E2-E1 at 49 K
B: thermal width equals E2-E1 at 39 K
success
```
